**Parasitic voltages in a bismuth telluride Hall bar**

The program tests which side voltages remain after reversing the current $I$ and the field $B$. Resistivity $\rho$, thermopower $S$ and heat conductivity $\kappa$ are complex numbers whose imaginary parts are the $yx$ tensor elements; $D$ is the heat diffusivity, and $T$ the temperature. It computes them from Boltzmann energy integrals and asserts the weak-field laws for the Hall factor, Seebeck coefficient and Nernst element. A two-dimensional finite-element solution of the bar supplies four readings, whose parity combinations are asserted to agree with the derived voltages within 1%, or 3% for the small Nernst and Righi-Leduc part. Further assertions cover thermally isolated ends, alternating current, the relaxation time across the width, the frequency law and the anisotropic-mass factor.

## Numerical verification

```python
"""
Parasitic voltages in a Hall bar of p-type bismuth telluride (rough values).
Result under test: averaging over reversal of current I and field B leaves
Hall + Ettingshausen voltage; with thermally isolated ends, Peltier-driven
Nernst and Righi-Leduc voltages survive too.  Alternating current reduces the
Ettingshausen term by tanh(z)/z, z = (width/2)*sqrt(i*omega/D).
Symbols: rho resistivity, S thermopower, kappa heat conductivity, D heat
diffusivity.  In-plane tensors [[a,-b],[b,a]] are complex numbers a+ib, so the
imaginary part is the yx element.  E = rho J + S grad T,
q = T S J - kappa grad T.  Voltage = width*E_y + offset*E_x.
SI units inside; engineering units in the printed lines.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import bmat, block_diag, csr_matrix, diags, kron
from scipy.sparse.linalg import spsolve

e, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e

# ---- inputs: rough typical material values and chosen bar geometry ----
T = 300.0
hole_density = 2e25
drift_mobility = 0.035
dos_mass = 1.0
kappa_lattice = 1.5
heat_capacity = 1.2e6
gap_eV = 0.15
length, width, thick, offset = 10e-3, 2e-3, 0.5e-3, 0.1e-3
current, field = 10e-3, 1.0
dT_long, dT_trans = 0.5, 0.05
J = current / (width * thick)
volt_T = kB * T / e


def fermi_moment(r, eta):
    """Integral of (-df/dx) x^r, found by parts from f itself (x = u^2)."""
    return quad(lambda u: 2 * r * u**(2 * r - 1) / (1 + np.exp(u*u - eta)),
                0, 8, epsabs=1e-12, epsrel=1e-11)[0]


dos_density = 2 * (dos_mass * m0 * kB * T / (2 * np.pi * hbar**2))**1.5


def density(eta):
    return dos_density * 2 / np.sqrt(np.pi) * fermi_moment(1.5, eta) / 1.5


eta_h = brentq(lambda h: density(h) - hole_density, -6, 6)
I_half, I_1, I_3half, I_2 = [fermi_moment(r, eta_h) for r in (0.5, 1, 1.5, 2)]
mobility_0 = drift_mobility * I_3half / I_1
prefactor = e * hole_density * mobility_0 / I_3half
nodes, weights = np.polynomial.legendre.leggauss(500)
root_x = 4 * (nodes + 1)
x_energy, x_weight = root_x**2, 4 * weights * 2 * root_x
eta_e = -eta_h - gap_eV / volt_T


def transport(B, electrons=False):
    """rho, S, kappa from energy integrals of the Boltzmann solution."""
    K = np.zeros(3, complex)
    for sign, eta in ((1, eta_h), (-1, eta_e))[:2 if electrons else 1]:
        minus_df = 0.25 / np.cosh((x_energy - eta) / 2)**2
        response = x_energy / (1 + 1j * sign * mobility_0 * B / root_x)
        for n in range(3):
            K[n] += prefactor * np.sum(
                x_weight * minus_df * response
                * (sign * volt_T * (x_energy - eta))**n)
    return (1 / K[0], K[1] / K[0] / T,
            kappa_lattice + (K[2] - K[1]**2 / K[0]) / T)


# ---- test: response of one energy shell from an integrated orbit ----
b_test = 0.7
orbit = solve_ivp(lambda t, y: [b_test * y[1], -b_test * y[0],
                                y[0] * np.exp(-t), y[1] * np.exp(-t)],
                  (0, 40), [1, 0, 0, 0], rtol=1e-9, atol=1e-11).y[:, -1]
assert abs(orbit[2] + 1j * orbit[3] - 1 / (1 + 1j * b_test)) < 1e-6

# ---- test: weak-field laws against the full energy integrals ----
B_weak = 0.05
rho_w, S_w, kappa_w = transport(B_weak)
hall_factor = I_3half * I_half / I_1**2
tan_weak = mobility_0 * B_weak * I_half / I_1
energy_gap_means = I_2 / I_1 - I_3half / I_half
assert abs(rho_w.imag * e * hole_density / B_weak / hall_factor - 1) < 1e-3
assert abs(S_w.real / (kB / e * (I_2 / I_1 - eta_h)) - 1) < 1e-3
nernst_law = kB / e * tan_weak * energy_gap_means
assert abs(S_w.imag / nernst_law - 1) < 1e-3
dilute = [fermi_moment(r, -12) for r in (0.5, 1, 1.5)]
assert abs(dilute[0] * dilute[2] / dilute[1]**2 - 3 * np.pi / 8) < 1e-4

# ---- voltages from the derived formulas ----
rho, S, kappa = transport(field)
grad_x = dT_long / length
V_hall = width * rho.imag * J
V_etting = width * S.real * T * S.imag * J / kappa.real
V_misalign = offset * rho.real * J
V_seebeck = S.real * dT_trans
V_seebeck_offset = S.real * grad_x * offset
V_nernst = width * S.imag * grad_x
V_righi = -width * S.real * kappa.imag / kappa.real * grad_x
peltier_grad = T * S.real * J / kappa.real
V_pelt_nernst = V_nernst * peltier_grad / grad_x
V_pelt_righi = V_righi * peltier_grad / grad_x
V_isolated = width * J * (rho + T * S**2 / kappa).imag
sum_isolated = V_hall + V_etting + V_pelt_nernst + V_pelt_righi
assert abs(sum_isolated / V_isolated - 1) < 5e-3  # second order in field

# ---- independent finite-element solution of the whole bar ----
nx, ny = 100, 20


def line_matrices(n, h):
    """1D linear elements: stiffness, mass, and integral of N_i' N_j."""
    one, inner = np.ones(n), np.ones(n + 1)
    inner[[0, -1]] = 0.5
    skew = np.zeros(n + 1)
    skew[0], skew[-1] = -0.5, 0.5
    return (diags([-one / h, 2 * inner / h, -one / h], [-1, 0, 1]),
            diags([one * h / 6, 4 * inner * h / 6, one * h / 6], [-1, 0, 1]),
            diags([0.5 * one, skew, -0.5 * one], [-1, 0, 1]))


stiff_x, mass_x, mixed_x = line_matrices(nx, length / nx)
stiff_y, mass_y, mixed_y = line_matrices(ny, width / ny)
laplace = kron(stiff_x, mass_y) + kron(mass_x, stiff_y)
curl_part = kron(mixed_x.T, mixed_y) - kron(mixed_x, mixed_y.T)
mass_2d = kron(mass_x, mass_y)
n_nodes = (nx + 1) * (ny + 1)
column = np.arange(n_nodes) // (ny + 1)
group = np.arange(n_nodes)
group[column == 0] = 0
group[column == nx] = n_nodes - 1
unique, reduced = np.unique(group, return_inverse=True)
n_red = len(unique)
tie_one = csr_matrix((np.ones(n_nodes), (np.arange(n_nodes), reduced)),
                     shape=(n_nodes, n_red))
tie = block_diag([tie_one, tie_one]).tocsr()


def tensor_operator(c):
    return c.real * laplace + c.imag * curl_part


def bar_voltage(I, B, end_dT=0.0, edge_flux=0.0, isolated=False,
                omega=0.0, shift=0):
    """Side-contact voltage; metal ends have uniform potential and T."""
    r, s, k = transport(B)
    heat = tensor_operator(T * s * s / r + k)
    if omega:
        heat = heat + 1j * omega * heat_capacity * mass_2d
    matrix = bmat([[tensor_operator(1 / r), tensor_operator(s / r)],
                   [tensor_operator(T * s / r), heat]])
    matrix = (tie.T @ matrix @ tie).tocsc()
    source = np.zeros(2 * n_nodes)
    edge = np.full(nx + 1, length / nx)
    edge[[0, -1]] *= 0.5
    source[n_nodes::ny + 1] += edge_flux * edge
    source[n_nodes + ny::ny + 1] -= edge_flux * edge
    rhs = tie.T @ source
    rhs[n_red - 1] -= I / thick
    fixed = {0: 0.0}
    if not isolated:
        fixed.update({n_red: 0.0, 2 * n_red - 1: end_dT})
    elif omega == 0:
        fixed[n_red] = 0.0  # fixes only the free zero of temperature
    solution = np.zeros(2 * n_red, complex if omega else float)
    for index, value in fixed.items():
        solution[index] = value
    free = np.setdiff1d(np.arange(2 * n_red), list(fixed))
    rhs = rhs - matrix @ solution
    solution[free] = spsolve(matrix[free][:, free], rhs[free])
    potential = (tie @ solution)[:n_nodes]
    lower = (nx // 2) * (ny + 1)
    upper = (nx // 2 + shift) * (ny + 1) + ny
    return potential[lower] - potential[upper]


shift_cells = round(offset / (length / nx))
outer_flux = -kappa.real * dT_trans / width
reading = {(i, b): bar_voltage(i * current, b * field, dT_long, outer_flux,
                               shift=shift_cells)
           for i in (1, -1) for b in (1, -1)}


def parity(i_odd, b_odd):
    return sum(v * i**i_odd * b**b_odd for (i, b), v in reading.items()) / 4


odd_odd, odd_even = parity(1, 1), parity(1, 0)
even_even, even_odd = parity(0, 0), parity(0, 1)
# tolerances cover end effects and products of two small effects
assert abs(odd_odd / (V_hall + V_etting) - 1) < 0.01
assert abs(odd_even / V_misalign - 1) < 0.01
assert abs(even_even / (V_seebeck + V_seebeck_offset) - 1) < 0.01
assert abs(even_odd / (V_nernst + V_righi) - 1) < 0.03
assert V_etting / V_hall > 0.03  # well above the tolerance of the first test


def field_odd(**options):
    return (bar_voltage(current, field, **options)
            - bar_voltage(current, -field, **options)) / 2


isolated_numeric = field_odd(isolated=True)
assert abs(isolated_numeric / V_isolated - 1) < 0.01

# ---- alternating current ----
D = kappa.real / heat_capacity


def width_factor(f):
    z = width / 2 * np.sqrt(2j * np.pi * f / D)
    return np.tanh(z) / z


def length_factor(f):
    return 1 / np.cosh(length / 2 * np.sqrt(2j * np.pi * f / D))


V_thermal = V_isolated - V_hall
for f_test in (0.02, 1.0):
    predicted = (V_hall + V_etting * width_factor(f_test)
                 + (V_pelt_nernst + V_pelt_righi) * length_factor(f_test))
    numeric = field_odd(isolated=True, omega=2 * np.pi * f_test)
    # slow variation along the bar is assumed in the formula
    assert abs(numeric - predicted) < 0.05 * abs(V_thermal)
sunk_numeric = field_odd(omega=2 * np.pi * 1.0)
sunk_formula = V_hall + V_etting * width_factor(1.0)
assert abs(sunk_numeric - sunk_formula) < 0.05 * V_etting

time_width = width**2 / (np.pi**2 * D)
time_length = length**2 / (np.pi**2 * D)
decay = eigh(stiff_y.toarray(), mass_y.toarray(), eigvals_only=True)[1] * D
assert abs(decay * time_width - 1) < 0.01


def needed_frequency(residue):
    return D / (np.pi * width**2) * (V_etting / (residue * V_hall))**2


for residue in (0.01, 0.001):
    exact = brentq(lambda lf: width_factor(10**lf).real * V_etting / V_hall
                   - residue, -2, 6)
    assert abs(needed_frequency(residue) / 10**exact - 1) < 0.02

# ---- sizes of neglected effects ----
rho2, S2, kappa2 = transport(field, electrons=True)
ratio_two_band = S2.real * T * S2.imag / kappa2.real / rho2.imag
mass_ratio = 2.0
anisotropy = 4 * mass_ratio / (1 + mass_ratio)**2
sigma_valleys = np.zeros((2, 2))
for angle in (0, 2 * np.pi / 3, 4 * np.pi / 3):
    c, s = np.cos(angle), np.sin(angle)
    turn = np.array([[c, -s], [s, c]])
    mass = turn @ np.diag([1.0, mass_ratio]) @ turn.T
    sigma_valleys += np.linalg.inv(mass - 1e-3 * np.array([[0, 1], [-1, 0]]))/3
assert abs(np.linalg.inv(sigma_valleys)[1, 0] / 1e-3 / anisotropy - 1) < 1e-4
loss_rate = np.sqrt(2 * 10.0 / (kappa.real * thick))
loss_w = np.tanh(loss_rate * width / 2) / (loss_rate * width / 2)
loss_L = 1 / np.cosh(loss_rate * length / 2)
joule_rise = rho.real * J**2 * length**2 / (8 * kappa.real)
pickup = 2 * np.pi * needed_frequency(0.001) * 1e-9 * current
nernst_1T = kB / e * mobility_0 * field * I_half / I_1 * energy_gap_means


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Hole density (rough)", hole_density / 1e6, "cm^-3")
show("Drift mobility (rough)", drift_mobility * 1e4, "cm2/Vs")
show("Density-of-states mass (rough)", dos_mass, "electron masses")
show("Lattice heat conductivity (rough)", kappa_lattice, "W/(m K)")
show("Heat capacity (rough)", heat_capacity / 1e6, "J/(cm3 K)")
print(f"Length, width, thickness, offset: {length*1e3:g}, {width*1e3:g}, "
      f"{thick*1e3:g}, {offset*1e3:g} mm")
print(f"Current, field: {current*1e3:g} mA, {field:g} T")
print(f"External dT along, across: {dT_long:g}, {dT_trans:g} K")
show("Chemical potential / kT", eta_h, "", 3)
show("Hall factor, weak field", hall_factor)
show("Mean-energy difference / kT", energy_gap_means)
show("Resistivity", rho.real * 1e5, "mohm cm")
show("Hall resistivity yx", rho.imag * 1e5, "mohm cm")
show("Tangent of Hall angle", rho.imag / rho.real)
show("Seebeck coefficient", S.real * 1e6, "uV/K")
show("Nernst element S_yx", S.imag * 1e6, "uV/K")
show("Heat conductivity", kappa.real, "W/(m K)")
show("Righi-Leduc element kappa_yx", kappa.imag, "W/(m K)")
show("Figure of merit zT", S.real**2 * T / rho.real / kappa.real, "", 3)
show("Hall voltage", V_hall * 1e6, "uV")
show("Ettingshausen voltage", V_etting * 1e6, "uV")
show("Ettingshausen / Hall", 100 * V_etting / V_hall, "%", 3)
show("Ettingshausen dT", V_etting / S.real * 1e3, "mK", 3)
show("Misalignment voltage", V_misalign * 1e6, "uV")
show("Thermoelectric, transverse dT", V_seebeck * 1e6, "uV")
show("Thermoelectric, contact offset", V_seebeck_offset * 1e6, "uV")
show("Nernst voltage, external", V_nernst * 1e6, "uV")
show("Righi-Leduc voltage, external", V_righi * 1e6, "uV")
for (i, b), v in reading.items():
    print(f"Finite-element reading I{i:+d} B{b:+d}: {v*1e6:.4f} uV")
print(f"Parity parts oo, oe, ee, eo: {odd_odd*1e6:.4f}, {odd_even*1e6:.4f}, "
      f"{even_even*1e6:.4f}, {even_odd*1e6:.4f} uV")
show("Peltier dT, isolated ends", peltier_grad * length, "K", 3)
print(f"Peltier-driven Nernst, Righi-Leduc: {V_pelt_nernst*1e6:.4f}, "
      f"{V_pelt_righi*1e6:.4f} uV")
print(f"Odd-odd, isolated ends: formula {V_isolated*1e6:.4f}, "
      f"finite-element {isolated_numeric*1e6:.4f} uV")
print(f"Apparent hole density, sunk / isolated ends: "
      f"{hole_density*V_hall/(V_hall+V_etting)/1e6:.3g} / "
      f"{hole_density*V_hall/V_isolated/1e6:.3g} cm^-3")
show("Heat diffusivity", D * 1e6, "mm2/s", 3)
print(f"Relaxation time, width / length: {time_width:.3g} / "
      f"{time_length:.3g} s")
f_lockin = 17.0
print(f"In-phase Ettingshausen / Hall at {f_lockin:g} Hz: "
      f"{100*width_factor(f_lockin).real*V_etting/V_hall:.3g} %")
print(f"Peltier gradient factor at 1 Hz: {abs(length_factor(1.0)):.2g}")
print(f"Frequency for 1% / 0.1% residue: {needed_frequency(0.01):.3g} / "
      f"{needed_frequency(0.001):.3g} Hz")
show("Neglected: gap for minority electrons (rough)", gap_eV, "eV")
show("  S_yx with electrons", S2.imag * 1e6, "uV/K")
show("  Ettingshausen / Hall with electrons", 100 * ratio_two_band, "%", 3)
print(f"Neglected: mass ratio {mass_ratio:g} multiplies Hall voltage by "
      f"{anisotropy:.3f}")
print(f"Neglected: broad-face air loss (10 W/m2K) factors, width / length: "
      f"{loss_w:.3f} / {loss_L:.3f}")
show("Neglected: Joule rise, sunk ends", joule_rise * 1e3, "mK", 2)
show("Neglected: lead Seebeck 2 uV/K over S", 200e-6 / S.real, "%", 2)
show("Weak-field S_yx law error at 1 T", 100*(nernst_1T/S.imag-1), "%", 2)
show("Pickup of 1 nH at 0.1% frequency", pickup * 1e6, "uV", 2)
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Hole density (rough): 2e+19 cm^-3
Drift mobility (rough): 350 cm2/Vs
Density-of-states mass (rough): 1 electron masses
Lattice heat conductivity (rough): 1.5 W/(m K)
Heat capacity (rough): 1.2 J/(cm3 K)
Length, width, thickness, offset: 10, 2, 0.5, 0.1 mm
Current, field: 10 mA, 1 T
External dT along, across: 0.5, 0.05 K
Chemical potential / kT: 0.0518
Hall factor, weak field: 1.133
Mean-energy difference / kT: 0.4747
Resistivity: 0.8919 mohm cm
Hall resistivity yx: 0.03534 mohm cm
Tangent of Hall angle: 0.03962
Seebeck coefficient: 201.4 uV/K
Nernst element S_yx: 1.614 uV/K
Heat conductivity: 2.043 W/(m K)
Righi-Leduc element kappa_yx: -0.01985 W/(m K)
Figure of merit zT: 0.668
Hall voltage: 7.068 uV
Ettingshausen voltage: 0.9544 uV
Ettingshausen / Hall: 13.5 %
Ettingshausen dT: 4.74 mK
Misalignment voltage: 8.919 uV
Thermoelectric, transverse dT: 10.07 uV
Thermoelectric, contact offset: 1.007 uV
Nernst voltage, external: 0.1614 uV
Righi-Leduc voltage, external: 0.1957 uV
Finite-element reading I+1 B+1: 28.3610 uV
Finite-element reading I+1 B-1: 11.6212 uV
Finite-element reading I-1 B+1: -5.5114 uV
Finite-element reading I-1 B-1: 9.8192 uV
Parity parts oo, oe, ee, eo: 8.0176, 8.9186, 11.0725, 0.3523 uV
Peltier dT, isolated ends: 2.96 K
Peltier-driven Nernst, Righi-Leduc: 0.9544, 1.1578 uV
Odd-odd, isolated ends: formula 10.1345, finite-element 10.1282 uV
Apparent hole density, sunk / isolated ends: 1.76e+19 / 1.39e+19 cm^-3
Heat diffusivity: 1.7 mm2/s
Relaxation time, width / length: 0.238 / 5.95 s
In-phase Ettingshausen / Hall at 17 Hz: 1.21 %
Peltier gradient factor at 1 Hz: 0.0022
Frequency for 1% / 0.1% residue: 24.7 / 2.47e+03 Hz
Neglected: gap for minority electrons (rough): 0.15 eV
  S_yx with electrons: 1.32 uV/K
  Ettingshausen / Hall with electrons: 10.5 %
Neglected: mass ratio 2 multiplies Hall voltage by 0.889
Neglected: broad-face air loss (10 W/m2K) factors, width / length: 0.994 / 0.797
Neglected: Joule rise, sunk ends: 5.5 mK
Neglected: lead Seebeck 2 uV/K over S: 0.99 %
Weak-field S_yx law error at 1 T: 0.59 %
Pickup of 1 nH at 0.1% frequency: 0.16 uV
all assertions hold
```

The output shows an Ettingshausen voltage of 13.5% of the Hall voltage with heat-sunk ends, and a total excess of 43% with isolated ends. An in-phase residue of 1% needs about 25 Hz, and one of 0.1% about 2.5 kHz. Including minority electrons, with a gap of 0.15 eV and the same mass and mobility prefactor as the holes, lowers the 13.5% to 10.5%; this figure depends strongly on the gap and on the electron mobility.
